# Hermanson's mirror-plane rule and the reversible dark corridor near K: a program that tests the result

```python
"""Mirror-plane rule and dark corridor in photoemission from a honeycomb sheet.

Result under test: with the detector in the mirror plane y -> -y, even initial
states emit only for light polarized in the plane (x, z), odd ones only for y.
Around K, at q = q(cos theta, sin theta), cone s = +1 (upper) or -1 (lower) has
intensity 1 + s cos(theta) for x light and 1 - s cos(theta) for y light.
The photocurrent is computed from the driven Schroedinger equation
(E_i + photon - H) psi1 = (A.p) psi_i with outgoing waves, where p is in units
of hbar. The sheet is a lattice of Gaussian wells; in-plane motion is expanded
in beams k+G, and motion along z is put on a grid. Lengths in angstrom, energies in eV.
"""
import numpy as np
from scipy import constants, sparse
from scipy.linalg import eigh
from scipy.sparse.linalg import eigsh, splu

kin = constants.hbar**2 / (2 * constants.m_e) / constants.e * 1e20
a, width = 2.5, 0.5
dirac_energy, photon = -5.0, 35.0
step, half = 0.1, 50
hop_z = kin / step**2
area = np.sqrt(3) / 2 * a**2
K = 4 * np.pi / (3 * a)
K_vec = np.array([K, 0.0])
rng = np.random.default_rng(1)


def reciprocal(m, n):
    return 2 * np.pi / a * np.array([m, (2 * n - m) / np.sqrt(3)])


labels = [(m, n) for m in range(-6, 7) for n in range(-6, 7)
          if np.linalg.norm(K_vec + reciprocal(m, n)) < 4.5 * K]
G = np.array([reciprocal(m, n) for m, n in labels])
n_beams = len(labels)
direct = labels.index((0, 0))
mirror = [labels.index((m, m - n)) for m, n in labels]

# In-plane Fourier components of wells at (0, +a/sqrt3) and (0, -a/sqrt3)
dG = G[:, None, :] - G[None, :, :]
well_fourier = (2 * np.pi * width**2 / area
                * np.exp(-np.sum(dG**2, axis=2) * width**2 / 2)
                * 2 * np.cos(dG[:, :, 1] * a / np.sqrt(3)))


def kinetic(k, n_z):
    along_z = sparse.diags([-hop_z, 2 * hop_z, -hop_z], [-1, 0, 1],
                           shape=(n_z, n_z))
    in_plane = sparse.diags(kin * np.sum((k + G)**2, axis=1))
    return (sparse.kron(along_z, sparse.identity(n_beams))
            + sparse.kron(sparse.identity(n_z), in_plane)).tocsc()


def wells(z):
    profile = sparse.diags(np.exp(-z**2 / (2 * width**2)))
    return sparse.kron(profile, sparse.csr_matrix(well_fourier)).tocsc()


layer = np.arange(-half, half + 1)
n_layers = len(layer)
wells_half = wells(step * np.arange(1, half + 1))
wells_full = wells(step * layer)
size_half = half * n_beams

# Smallest well depth that puts a z-odd (pi) state at the chosen Dirac energy
shifted = kinetic(K_vec, half) - dirac_energy * sparse.identity(size_half)
inverse_depths = eigh(wells_half.toarray(), shifted.toarray(),
                      eigvals_only=True,
                      subset_by_index=[size_half - 3, size_half - 1])
depth = 1 / inverse_depths[-1]
assert abs(inverse_depths[-2] * depth - 1) < 1e-8      # Dirac doublet
assert inverse_depths[-3] * depth < 0.999              # and no third partner


def pi_states(k):
    """Energies and z-odd wave functions of the lower and upper cone."""
    q = np.linalg.norm(k - K_vec)
    hamiltonian = (kinetic(k, half) - depth * wells_half).tocsc()
    energy, vectors = eigsh(hamiltonian, k=2, sigma=dirac_energy - 20 * q,
                            v0=rng.standard_normal(size_half))
    states = []
    for i in np.argsort(energy):
        upper = vectors[:, i].reshape(half, n_beams)
        full = np.vstack([-upper[::-1], np.zeros((1, n_beams)), upper])
        states.append(full / np.sqrt(step * np.sum(full**2)))
    return np.sort(energy), states


def parity(state):
    return np.real(np.sum(state.conj() * state[:, mirror])
                   / np.sum(abs(state)**2))


def open_system(k, energy, well_depth):
    """Factorized E-H with outgoing boundaries, and the beam phase factors."""
    c = 1 - (energy - kin * np.sum((k + G)**2, axis=1)) / (2 * hop_z)
    factor = np.where(c <= 1, c + 1j * np.sqrt(np.maximum(1 - c**2, 0)),
                      c - np.sqrt(np.maximum(c**2 - 1, 0)))
    edge = np.zeros((n_layers, n_beams), complex)
    edge[0] += hop_z * factor
    edge[-1] += hop_z * factor
    matrix = (sparse.diags(energy + edge.ravel())
              - kinetic(k, n_layers) + well_depth * wells_full)
    return splu(matrix.tocsc(), permc_spec="NATURAL"), factor


def light_source(k, state):
    """Columns: p_x, p_y, p_z acting on the initial state."""
    padded = np.vstack([np.zeros((1, n_beams)), state, np.zeros((1, n_beams))])
    p_z = -1j * (padded[2:] - padded[:-2]) / (2 * step)
    parts = [(k + G)[:, 0] * state, (k + G)[:, 1] * state, p_z]
    return np.array([part.ravel() for part in parts], dtype=complex).T


def emission(k, initial_energy, state, well_depth):
    """Outgoing amplitudes in the detected beam for x, y, z light, and k_z."""
    solver, factor = open_system(k, initial_energy + photon, well_depth)
    response = solver.solve(light_source(k, state))
    top = (n_layers - 1) * n_beams + direct
    return response[top] / factor[direct]**half, factor[direct].imag / step


# --- Golden rule: driven amplitude against overlap with the LEED state
def leed_state(k, energy):
    solver, factor = open_system(k, energy, depth)
    incident = np.zeros((n_layers, n_beams), complex)
    incident[:, direct] = factor[direct]**(-layer.astype(float))
    scattered = solver.solve(-depth * (wells_full @ incident.ravel()))
    return incident + scattered.reshape(n_layers, n_beams), factor[direct]


k_general = K_vec + 0.05 * np.array([np.cos(1.0), np.sin(1.0)])
energies, states = pi_states(k_general)
driven, _ = emission(k_general, energies[0], states[0], depth)
leed, phase = leed_state(k_general, energies[0] + photon)
overlap = leed.ravel() @ light_source(k_general, states[0])
overlap = overlap / (2j * hop_z * phase.imag)
golden_error = np.max(abs(driven - overlap)) / np.max(abs(driven))
assert golden_error < 1e-7

# Plane-wave final state: polarization enters only through A.k
plane, _ = emission(k_general, energies[0], states[0], 0.0)
plane_ratio = abs(plane[1] / plane[0])
assert abs(plane_ratio / (k_general[1] / k_general[0]) - 1) < 1e-7
scattered_ratio = abs(driven[1] / driven[0])

# --- Mirror line: both cones on both sides of K
rows = []
for q_x in (-0.1, 0.1):
    k_line = K_vec + np.array([q_x, 0.0])
    energies, states = pi_states(k_line)
    for name, energy, state in zip(("lower", "upper"), energies, states):
        amp, k_z = emission(k_line, energy, state, depth)
        amp_free, k_free = emission(k_line, energy, state, 0.0)
        rows.append((q_x, name, energy, parity(state),
                     k_z * abs(amp)**2, k_free * abs(amp_free)**2))
    final, _ = leed_state(k_line, energies[0] + photon)
    final_parity = parity(final)
    assert abs(final_parity - 1) < 1e-9
brightest = max(np.max(row[4]) for row in rows)
brightest_free = max(np.max(row[5]) for row in rows)
for q_x, name, energy, par, current, free in rows:
    expected = 1 if (q_x < 0) == (name == "lower") else -1
    assert abs(par - expected) < 1e-8
    allowed = [0, 2] if expected == 1 else [1]
    forbidden = [1] if expected == 1 else [0, 2]
    assert np.all(current[forbidden] < 1e-12 * brightest)
    assert np.all(current[allowed] > 1e-6 * brightest)
    assert free[1] < 1e-12 * brightest_free     # no y emission without scattering

# --- Tight-binding cone from the explicit neighbour sum
t_hop, q_tb = 3.0, 1e-4
d = a / np.sqrt(3)
neighbours = np.array([[0, d], [a / 2, -d / 2], [-a / 2, -d / 2]])
for theta in np.linspace(0.2, 6.0, 9):
    k = K_vec + q_tb * np.array([np.cos(theta), np.sin(theta)])
    h_ab = -t_hop * np.sum(np.exp(1j * neighbours @ k))
    e_tb, c_tb = np.linalg.eigh(np.array([[0, h_ab], [np.conj(h_ab), 0]]))
    for s, e, c in zip((-1, 1), e_tb, c_tb.T):
        assert abs(e / (s * np.sqrt(3) / 2 * a * t_hop * q_tb) - 1) < 1e-3
        assert abs(abs(c[0] + c[1])**2 - (1 + s * np.cos(theta))) < 1e-3

# --- Lower cone on rings around K
angles = np.arange(12) * np.pi / 6
s = -1


def ring(q):
    amps, gaps = [], []
    for theta in angles:
        k = K_vec + q * np.array([np.cos(theta), np.sin(theta)])
        energy, state = pi_states(k)
        amps.append(emission(k, energy[0], state[0], depth)[0])
        gaps.append(energy[1] - energy[0])
    amps = np.array(amps)
    i_x, i_y = abs(amps[:, 0])**2, abs(amps[:, 1])**2
    i_x, i_y = i_x / i_x.mean(), i_y / i_y.mean()
    dev_x = np.max(abs(i_x - (1 + s * np.cos(angles))))
    dev_y = np.max(abs(i_y - (1 - s * np.cos(angles))))
    # P and S from the state at 90 degrees, then circular light at all angles
    u = s * np.exp(1j * angles[3])
    P = amps[3, 0] * np.sqrt(2) / (1 + u)
    S = amps[3, 1] * np.sqrt(2) / (1 - u)
    circular = abs(amps[:, 0] + 1j * amps[:, 1])**2 / 2
    p_c, s_c = P / np.sqrt(2), 1j * S / np.sqrt(2)
    law = (abs(p_c)**2 * (1 + s * np.cos(angles))
           + abs(s_c)**2 * (1 - s * np.cos(angles))
           - 2 * s * np.sin(angles) * np.imag(p_c * np.conj(s_c)))
    scale = abs(p_c)**2 + abs(s_c)**2
    dev_c = np.max(abs(circular - law)) / scale
    return dict(x=i_x, y=i_y, c=circular / scale, dev=(dev_x, dev_y, dev_c),
                ratio=S / P, velocity=np.mean(gaps) / (2 * q))


q_values = (0.05, 0.002, 0.001)
rings = {q: ring(q) for q in q_values}
for coarse, fine in zip(rings[0.002]["dev"], rings[0.001]["dev"]):
    assert fine < 0.1
    assert 0.4 < fine / coarse < 0.6        # error proportional to q
small = rings[0.001]

print(f"lattice constant {a:.2f} angstrom, well width {width:.2f} angstrom")
print(f"distance Gamma-K {K:.4f} 1/angstrom")
print(f"Dirac energy {dirac_energy:.1f} eV, photon energy {photon:.1f} eV")
print(f"computed well depth {depth:.2f} eV")
print(f"in-plane beams {n_beams}, z step {step:.2f} angstrom")
print(f"cone slope hbar*v {small['velocity']:.3f} eV angstrom")
print(f"driven amplitude vs LEED overlap, relative error {golden_error:.1e}")
print(f"mirror parity of final state on the line {final_parity:+.6f}")
print("Mirror line: currents relative to the brightest entry")
print("q_x (1/angstrom), cone, energy (eV), parity, x, y, z light")
for q_x, name, energy, par, current, free in rows:
    r = current / brightest
    print(f"{q_x:+.2f} {name} {energy:.3f} {par:+.3f} "
          f"{r[0]:.3e} {r[1]:.3e} {r[2]:.3e}")
print("Same without final-state scattering, relative to its brightest entry")
for q_x, name, energy, par, current, free in rows:
    r = free / brightest_free
    print(f"{q_x:+.2f} {name} {r[0]:.3e} {r[1]:.3e} {r[2]:.3e}")
print("Off the line, q = 0.05 1/angstrom at 1 rad: amplitude ratio |y/x|")
print(f"plane-wave final state {plane_ratio:.5f}, k_y/k_x "
      f"{k_general[1] / k_general[0]:.5f}, scattered {scattered_ratio:.5f}")
print("Lower cone, q = 0.001 1/angstrom; x and y divided by ring mean,")
print("circular (x+iy) divided by (|P|^2+|S|^2)/2")
print("theta (degrees), x light, y light, circular light")
for i, theta in enumerate(angles):
    print(f"{np.degrees(theta):5.0f} {small['x'][i]:.4f} "
          f"{small['y'][i]:.4f} {small['c'][i]:.4f}")
print(f"|S/P| {abs(small['ratio']):.4f}, phase of S/P "
      f"{np.degrees(np.angle(small['ratio'])):.1f} degrees")
print("Largest deviation from the angular laws: x, y, circular")
for q in q_values:
    dev = rings[q]["dev"]
    print(f"q = {q:.3f} 1/angstrom: {dev[0]:.5f} {dev[1]:.5f} {dev[2]:.5f}")
print("finished without a failed check")
```

Running it gives:

```
lattice constant 2.50 angstrom, well width 0.50 angstrom
distance Gamma-K 1.6755 1/angstrom
Dirac energy -5.0 eV, photon energy 35.0 eV
computed well depth 94.70 eV
in-plane beams 27, z step 0.10 angstrom
cone slope hbar*v 6.006 eV angstrom
driven amplitude vs LEED overlap, relative error 3.0e-14
mirror parity of final state on the line +1.000000
Mirror line: currents relative to the brightest entry
q_x (1/angstrom), cone, energy (eV), parity, x, y, z light
-0.10 lower -5.635 +1.000 5.418e-02 8.000e-29 1.000e+00
-0.10 upper -4.365 -1.000 1.205e-27 8.655e-01 3.110e-28
+0.10 lower -5.566 -1.000 1.840e-29 6.553e-01 1.697e-29
+0.10 upper -4.442 +1.000 5.878e-01 3.611e-30 8.668e-01
Same without final-state scattering, relative to its brightest entry
-0.10 lower 4.813e-01 0.000e+00 1.000e+00
-0.10 upper 1.370e-28 0.000e+00 3.023e-28
+0.10 lower 9.760e-30 0.000e+00 1.400e-29
+0.10 upper 5.457e-01 0.000e+00 8.324e-01
Off the line, q = 0.05 1/angstrom at 1 rad: amplitude ratio |y/x|
plane-wave final state 0.02471, k_y/k_x 0.02471, scattered 1.66657
Lower cone, q = 0.001 1/angstrom; x and y divided by ring mean,
circular (x+iy) divided by (|P|^2+|S|^2)/2
theta (degrees), x light, y light, circular light
    0 0.0000 2.0204 1.6512
   30 0.1424 1.8797 1.3978
   60 0.5220 1.5000 1.0407
   90 1.0214 0.9904 0.6779
  120 1.5000 0.4898 0.4049
  150 1.8362 0.1299 0.2916
  180 1.9560 0.0000 0.3650
  210 1.8362 0.1299 0.6060
  240 1.5000 0.4898 0.9554
  270 1.0214 0.9904 1.3221
  300 0.5220 1.5000 1.6060
  330 0.1424 1.8797 1.7277
|S/P| 2.0608, phase of S/P 65.8 degrees
Largest deviation from the angular laws: x, y, circular
q = 0.050 1/angstrom: 1.42799 0.86820 1.08994
q = 0.002 1/angstrom: 0.08752 0.04080 0.06471
q = 0.001 1/angstrom: 0.04401 0.02045 0.03241
finished without a failed check
```
